**Thermionic current over an abrupt step with quantum reflection**

The program tests the multiplier F, the ratio of the quantum to the classical thermionic current, for a step of height V0 and equal masses. With t = kT/V0, the low-temperature law is F → 2√(πt), and the closed form is F = 2exp(1/(2t))K₂(1/(2t)) − 8t − 16t². It asserts that the closed form agrees with thermal averages of transmissions found by solving the matching equations, and that the bounds and first correction hold. It also compares the current formula with a Fermi–Dirac sum over wavevectors, and the graded-step and field transmissions with a sliced-potential solution. For V0 = 0.30 eV at 77 K the output gives F = 0.387, while the leading law gives 0.527. Further lines size grading, unequal masses, nonparabolicity, a collector field, image attraction and tunnelling. Grading over 100 Å raises F to 0.865, and a field of 0.010 MV/cm takes it above 1 because tunnelling below V0 is then counted.

## Numerical check

```python
# Result under test: for an abrupt step of height V0 above the emitter band
# bottom and equal masses, quantum reflection multiplies the thermionic current
# by F -> 2*sqrt(pi*t), t = kT/V0 -> 0, in the Boltzmann tail of the emitter.
# Closed form for any t: F = 2*exp(1/(2t))*K2(1/(2t)) - 8t - 16t^2.
# Symbols: eps = normal energy above V0, k1 and k2 = normal wavenumbers in
# emitter and collector, mu = Fermi level above the emitter band bottom.
# Program units: eV, angstrom, kelvin; c = hbar^2/(2m) in eV angstrom^2.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import airy, kve

V0, mu, mass_ratio, temperature = 0.30, 0.15, 0.07, 77.0
kB = sc.k / sc.e
kT = kB * temperature
hbar_eVs = sc.hbar / sc.e
c = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e20

# Thermal quadrature: eps = kT*p^2 removes the square root at threshold.
nodes, weights = np.polynomial.legendre.leggauss(200)
p = 3.5 * (nodes + 1)
wp = 3.5 * weights
thermal_weight = wp * 2 * p * np.exp(-p**2)


def matched_transmission(k1, k2, m1=1.0, m2=1.0):
    """Solve continuity of psi and psi'/m for reflected and passed waves."""
    u1, u2 = np.broadcast_arrays(np.asarray(k1 / m1, float),
                                 np.asarray(k2 / m2, float))
    matrix = np.empty(u1.shape + (2, 2))
    matrix[..., 0, 0], matrix[..., 0, 1] = -1.0, 1.0
    matrix[..., 1, 0], matrix[..., 1, 1] = u1, u2
    rhs = np.stack([np.ones_like(u1), u1], axis=-1)[..., None]
    amplitudes = np.linalg.solve(matrix, rhs)[..., 0]
    passed = u2 / u1 * amplitudes[..., 1]**2
    assert np.allclose(passed + amplitudes[..., 0]**2, 1, atol=1e-11)
    return passed


def numerical_factor(t):
    s = t * p**2
    return np.sum(thermal_weight * matched_transmission(np.sqrt(1 + s),
                                                        np.sqrt(s)))


def closed_factor(t):
    return 2 * kve(2, 1 / (2 * t)) - 8 * t - 16 * t**2


def leading_factor(t):
    return 2 * np.sqrt(np.pi * t)


# Transmission formula, its rewritten form and its bounds against matching.
s_test = np.array([1e-6, 1e-3, 0.05, 0.24, 1.0, 20.0])
T_match = matched_transmission(np.sqrt(1 + s_test), np.sqrt(s_test))
q1, q2 = np.sqrt(1 + s_test), np.sqrt(s_test)
assert np.allclose(T_match, 4 * q1 * q2 / (q1 + q2)**2, rtol=1e-10)
T_expanded = (4 * (1 + 2 * s_test) * np.sqrt(s_test * (1 + s_test))
              - 8 * s_test * (1 + s_test))
assert np.allclose(T_match, T_expanded, rtol=1e-9)
assert np.all(T_match <= 4 * q2)
assert np.all(T_match >= 4 * q2 * (1 - 2 * q2))

# Closed form, rigorous bounds, limit and next term against quadrature.
for t in (1e-6, 1e-4, 1e-3, 0.02, 0.3, 3.0):
    direct = numerical_factor(t)
    assert abs(direct / closed_factor(t) - 1) < 1e-7
    ratio = direct / leading_factor(t)
    assert 1 - 4 * np.sqrt(t / np.pi) <= ratio <= 1
tiny = 1e-6
ratio_tiny = numerical_factor(tiny) / leading_factor(tiny)
assert abs(ratio_tiny - 1) < 3e-3
assert abs((1 - ratio_tiny) / np.sqrt(tiny) - 4 / np.sqrt(np.pi)) < 0.01
power = np.log(numerical_factor(1.1 * tiny)
               / numerical_factor(tiny / 1.1)) / np.log(1.21)
assert abs(power - 0.5) < 2e-3
assert abs(numerical_factor(300.0) - 1) < 0.02


def direct_current(temp, reflect=True):
    """Fermi-Dirac flux summed over three wavevector components, A/cm^2."""
    th = kB * temp
    kx = np.sqrt(V0 / c + p**2 * th / c)
    dkx = wp * p * (th / c) / kx
    kperp = p * np.sqrt(th / c)
    dkperp = wp * np.sqrt(th / c)
    energy = c * (kx[:, None]**2 + kperp[None, :]**2)
    occupation = 1 / (np.exp((energy - mu) / th) + 1)
    passed = (matched_transmission(kx, p * np.sqrt(th / c))
              if reflect else np.ones_like(kx))
    speed = 2 * c * kx / hbar_eVs
    flux = np.sum((dkx * speed * passed)[:, None] * occupation
                  * (2 * np.pi * kperp * dkperp)[None, :])
    return sc.e * 2 / (2 * np.pi)**3 * flux * 1e16


richardson = (4 * np.pi * mass_ratio * sc.m_e * sc.e * sc.k**2
              / sc.h**3 * 1e-4)
t0 = kT / V0
F0 = closed_factor(t0)
J_classical = direct_current(temperature, reflect=False)
J_quantum = direct_current(temperature)
J_law = richardson * temperature**2 * np.exp(-(V0 - mu) / kT)
assert abs(J_classical / J_law - 1) < 1e-7
assert abs(J_quantum / (J_law * F0) - 1) < 1e-7

# Apparent activation energy at fixed mu.
Ta, Tb = temperature - 0.5, temperature + 0.5
beta_step = 1 / (kB * Tb) - 1 / (kB * Ta)
apparent = -np.log(direct_current(Tb) / Tb**2
                   / (direct_current(Ta) / Ta**2)) / beta_step
log_slope = (np.log(closed_factor(t0 * 1.001) / closed_factor(t0 / 1.001))
             / (2 * np.log(1.001)))
assert abs(apparent - (V0 - mu) - kT * log_slope) < 1e-6


def sliced_transmission(eps, potential, edges):
    """Transmission through a sliced potential; emitter bottom is zero."""
    E = V0 + np.asarray(eps, float)
    k1 = np.sqrt(E / c)
    xr = edges[-1]
    kr = np.sqrt((E - potential(xr)) / c)
    slope = (potential(xr + 0.5) - potential(xr - 0.5))
    psi = np.ones_like(E, dtype=complex)
    dpsi = 1j * kr + slope / (4 * c * kr**2)
    levels = potential((edges[1:] + edges[:-1]) / 2)
    widths = np.diff(edges)
    for level, h in zip(levels[::-1], widths[::-1]):
        k = np.sqrt((E - level) / c + 1e-18j)
        cosine, sine = np.cos(k * h), np.sin(k * h)
        psi, dpsi = (cosine * psi - sine / k * dpsi,
                     k * sine * psi + cosine * dpsi)
    incident = (psi + dpsi / (1j * k1)) / 2
    return kr / (k1 * np.abs(incident)**2)


# Smooth grading: V = V0/(1+exp(-x/a)); its 10-90 % width is 2*ln(9)*a.
def graded_transmission(eps, a):
    k1, k2 = np.sqrt((V0 + eps) / c), np.sqrt(eps / c)
    return 1 - (np.sinh(np.pi * a * (k1 - k2))
                / np.sinh(np.pi * a * (k1 + k2)))**2


a_test = 20.0
eps_test = np.array([0.002, 0.0066, 0.03])
numeric = sliced_transmission(eps_test,
                              lambda x: V0 / (1 + np.exp(-x / a_test)),
                              np.linspace(-16 * a_test, 16 * a_test, 4001))
assert np.allclose(numeric, graded_transmission(eps_test, a_test), rtol=1e-3)
eps_thermal = kT * p**2
width_sharp, width_wide = 5.0, 100.0
F_sharp, F_wide = [np.sum(thermal_weight * graded_transmission(
    eps_thermal, w / (2 * np.log(9)))) for w in (width_sharp, width_wide)]
assert abs(F_sharp / F0 - 1) < 0.1 and F_wide > 0.8


# Unequal masses with conserved transverse momentum. F is relative to the
# classical current for the same two masses, which is m2/m1 times that for
# equal masses m1, so a heavier collector can lower F yet raise the current.
def unequal_mass_factor(m1, m2, thermal):
    q, wq = np.polynomial.laguerre.laggauss(32)
    eps = thermal * p[:, None]**2
    E1 = V0 + eps - thermal * q[None, :] * (m2 / m1 - 1)
    assert np.all(E1 > 0)
    passed = matched_transmission(np.sqrt(m1 * E1),
                                  np.sqrt(m2 * eps) + 0 * E1, m1, m2)
    return np.sum(thermal_weight[:, None] * wq[None, :] * passed)


m_collector = 0.09
mass_limit = (unequal_mass_factor(mass_ratio, m_collector, 1e-7 * V0)
              / leading_factor(1e-7))
assert abs(mass_limit / np.sqrt(mass_ratio / m_collector) - 1) < 3e-3
F_mass = unequal_mass_factor(mass_ratio, m_collector, kT)

# Nonparabolic emitter, normal incidence: m(E) = m*(1 + alpha*E).
alpha = 0.6
m_hot = 1 + alpha * (V0 + eps_thermal)
F_nonparabolic = np.sum(thermal_weight * matched_transmission(
    np.sqrt(m_hot * (V0 + eps_thermal)), np.sqrt(eps_thermal), m_hot, 1.0))


# Accelerating field in the collector, with tunnelling below V0.
def field_transmission(eps, field):
    theta = (c * field**2)**(1 / 3)
    length = theta / field
    Ai, dAi, Bi, dBi = airy(-eps / theta)
    psi, dpsi = Bi + 1j * Ai, -(dBi + 1j * dAi) / length
    k1 = np.sqrt((V0 + eps) / c)
    incident = (psi + dpsi / (1j * k1)) / 2
    return 1 / (np.pi * length * k1 * np.abs(incident)**2)


per_MVcm = 0.01  # one MV/cm in V/angstrom
field_low, field_high = 0.001, 0.01
eps_check = np.array([-0.01, 0.002, 0.02])
slope_high = field_high * per_MVcm
numeric = sliced_transmission(eps_check, lambda x: V0 - slope_high * x,
                              np.linspace(0, 3000, 5001))
assert np.allclose(numeric, field_transmission(eps_check, slope_high),
                   rtol=3e-3)
xe, we = np.polynomial.legendre.leggauss(400)
eps_wide = -0.06 + 0.13 * (xe + 1)
boltzmann = 0.13 * we * np.exp(-eps_wide / kT) / kT
F_field_low, F_field_high = [np.sum(boltzmann * field_transmission(
    eps_wide, f * per_MVcm)) for f in (field_low, field_high)]
theta_low, theta_high = [(c * (f * per_MVcm)**2)**(1 / 3)
                         for f in (field_low, field_high)]
assert F_field_high > F_field_low > F0

# Image attraction of the doped emitter, rounded at its screening length.
permittivity = 12.0
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
image = coulomb / (4 * permittivity)
density = (mu / c)**1.5 / (3 * np.pi**2)
screening = np.sqrt(2 * permittivity * mu
                    / (3 * density * 4 * np.pi * coulomb))


def image_factor(field, box, slices):
    edges = screening * (np.exp(np.linspace(
        0, np.log(1 + box / screening), slices + 1)) - 1)
    edges[0] = 0.0

    def potential(x):
        return V0 - image / (x + screening) - field * x
    if field == 0:
        return np.sum(thermal_weight
                      * sliced_transmission(eps_thermal, potential, edges))
    return np.sum(boltzmann * sliced_transmission(eps_wide, potential, edges))


F_image = image_factor(0.0, 2e4, 3000)
shift_image = abs(F_image - image_factor(0.0, 1e4, 1500))
slope_low = field_low * per_MVcm
F_both = image_factor(slope_low, 1.2e4, 4000)
shift_both = abs(F_both - image_factor(slope_low, 1e4, 2000))
assert shift_image < 0.01 and shift_both < 0.01
assert F_image > F0
assert np.sqrt(image / slope_low) > screening
lowering = 2 * np.sqrt(image * slope_low) - slope_low * screening
classical_gain = np.exp(lowering / kT)

# One-way tunnelling below V0 through a collector layer of finite thickness.
thickness = 500.0
E_grid = np.linspace(1e-6, V0 - 1e-7, 40001)
kappa = np.sqrt((V0 - E_grid) / c)
T_layer = 1 / (1 + V0**2 * np.sinh(kappa * thickness)**2
               / (4 * E_grid * (V0 - E_grid)))
supply = np.log1p(np.exp((mu - E_grid) / kT))
integrand = supply * T_layer
tunnel = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(E_grid))
tunnel_ratio = tunnel / (kT * np.exp(-(V0 - mu) / kT) * F0)

t_ten = brentq(lambda t: leading_factor(t) / closed_factor(t) - 1.1,
               1e-5, 0.02)

print(f"step height V0 = {V0:.2f} eV")
print(f"Fermi level mu = {mu:.2f} eV")
print(f"mass = {mass_ratio:.2f} electron masses")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {kT:.6f} eV")
print(f"t = kT/V0 = {t0:.5f}")
print(f"emitter wavenumber at V0 = {np.sqrt(V0/c):.4f} 1/angstrom")
print(f"collector wavenumber at kT = {np.sqrt(kT/c):.4f} 1/angstrom")
print(f"transmission at eps=kT = "
      f"{matched_transmission(np.sqrt(1+t0), np.sqrt(t0)):.4f}")
print(f"leading multiplier = {leading_factor(t0):.4f}")
print(f"lower bound on multiplier = {leading_factor(t0)-8*t0:.4f}")
print(f"closed-form multiplier = {F0:.4f}")
print(f"quadrature multiplier = {numerical_factor(t0):.4f}")
print(f"leading/closed = {leading_factor(t0)/F0:.3f}")
print(f"Richardson constant = {richardson:.3f} A/(cm2 K2)")
print(f"classical current = {J_classical:.3e} A/cm2")
print(f"quantum current = {J_quantum:.3e} A/cm2")
print(f"apparent activation energy = {apparent:.5f} eV")
print(f"rise above V0-mu = {apparent-(V0-mu):.5f} eV")
print(f"low-temperature rise kT/2 = {kT/2:.5f} eV")
for t in (1e-2, 1e-3, 1e-4, 1e-6):
    print(f"t={t:.0e}: closed/leading = "
          f"{closed_factor(t)/leading_factor(t):.4f}")
print(f"fitted power of t at t=1e-6 = {power:.4f}")
print(f"leading law 10 % high at t = {t_ten:.5f}")
print(f"that t for this V0 = {t_ten*V0/kB:.2f} K")
print(f"closed multiplier at 300 K = {closed_factor(300*kB/V0):.4f}")
print(f"grading {width_sharp:.0f} angstrom: F = {F_sharp:.4f}")
print(f"grading {width_wide:.0f} angstrom: F = {F_wide:.4f}")
print(f"collector mass {m_collector:.2f}: F = {F_mass:.4f}")
print(f"mass factor as T->0 = {mass_limit:.4f}")
print(f"nonparabolicity {alpha:.1f} 1/eV: F = {F_nonparabolic:.4f}")
print(f"field {field_low:.3f} MV/cm: F = {F_field_low:.4f}")
print(f"its field energy = {theta_low:.5f} eV")
print(f"field {field_high:.3f} MV/cm: F = {F_field_high:.4f}")
print(f"its field energy = {theta_high:.5f} eV")
print(f"relative permittivity = {permittivity:.0f}")
print(f"emitter density = {density*1e24:.2e} 1/cm3")
print(f"screening length = {screening:.1f} angstrom")
print(f"image energy at interface = {image/screening:.5f} eV")
print(f"image, no field: F = {F_image:.4f}")
print(f"its convergence shift = {shift_image:.1e}")
print(f"image + {field_low:.3f} MV/cm: F = {F_both:.4f}")
print(f"its convergence shift = {shift_both:.1e}")
print(f"image barrier lowering = {lowering:.5f} eV")
print(f"classical gain from lowering = {classical_gain:.3f}")
print(f"F over classical gain = {F_both/classical_gain:.4f}")
print(f"layer thickness = {thickness:.0f} angstrom")
print(f"tunnel/thermionic current = {tunnel_ratio:.1e}")
print(f"degeneracy exp(-(V0-mu)/kT) = {np.exp(-(V0-mu)/kT):.1e}")
print("all tests passed")
```

It prints:

```
step height V0 = 0.30 eV
Fermi level mu = 0.15 eV
mass = 0.07 electron masses
temperature = 77 K
kT = 0.006635 eV
t = kT/V0 = 0.02212
emitter wavenumber at V0 = 0.0742 1/angstrom
collector wavenumber at kT = 0.0110 1/angstrom
transmission at eps=kT = 0.4472
leading multiplier = 0.5272
lower bound on multiplier = 0.3503
closed-form multiplier = 0.3870
quadrature multiplier = 0.3870
leading/closed = 1.362
Richardson constant = 8.412 A/(cm2 K2)
classical current = 7.588e-06 A/cm2
quantum current = 2.937e-06 A/cm2
apparent activation energy = 0.15238 eV
rise above V0-mu = 0.00238 eV
low-temperature rise kT/2 = 0.00332 eV
t=1e-02: closed/leading = 0.8076
t=1e-03: closed/leading = 0.9322
t=1e-04: closed/leading = 0.9778
t=1e-06: closed/leading = 0.9977
fitted power of t at t=1e-6 = 0.4989
leading law 10 % high at t = 0.00187
that t for this V0 = 6.51 K
closed multiplier at 300 K = 0.5926
grading 5 angstrom: F = 0.3936
grading 100 angstrom: F = 0.8651
collector mass 0.09: F = 0.3531
mass factor as T->0 = 0.8814
nonparabolicity 0.6 1/eV: F = 0.4116
field 0.001 MV/cm: F = 0.4488
its field energy = 0.00176 eV
field 0.010 MV/cm: F = 1.5801
its field energy = 0.00816 eV
relative permittivity = 12
emitter density = 4.89e+18 1/cm3
screening length = 36.8 angstrom
image energy at interface = 0.00814 eV
image, no field: F = 0.5261
its convergence shift = 5.4e-07
image + 0.001 MV/cm: F = 0.6697
its convergence shift = 7.0e-05
image barrier lowering = 0.00310 eV
classical gain from lowering = 1.594
F over classical gain = 0.4200
layer thickness = 500 angstrom
tunnel/thermionic current = 1.0e-03
degeneracy exp(-(V0-mu)/kT) = 1.5e-10
all tests passed
```
